**Sign of one reaction energy and the number of coexistence tetrahedra**

For the phases MN, XO₂, MO₂, X and N₂, Δ is the energy of MN + XO₂ → MO₂ + X + ½N₂; negative Δ gives two coexistence tetrahedra and positive Δ gives three. The program derives the reaction from atom conservation and asserts that the five compositions form a convex bipyramid whose cell volumes follow the reaction coefficients. It compares the sign rule with convex hulls for 394 random bipyramids and 26 random sets with one interior phase. Linear programming independently confirms the equilibrium amounts and energies. With rough formation energies, the output gives Δ = 3.10 eV and three cells for Ti–Si–O–N, and Δ = −2.30 eV and two cells for Hf–Ge–O–N. When Si₃N₄, TiSi₂ and Ti₂O₃ are added, the TiN–SiO₂ pair remains lowest, with a smallest replacement cost of 0.55 eV. Estimates for nitrogen gas at 1000 K leave both signs of the five-phase reaction unchanged at 760 Torr and at 10⁻⁶ Torr.

## Check in Python

```python
"""
Result under test: five quaternary phases at the vertices of a triangular
bipyramid have one reaction, apex phases -> equatorial phases, of energy Delta.
Delta < 0 gives two coexistence tetrahedra; Delta > 0 gives three.
Phases: MN, XO2 (apexes); MO2, X, N2 (equator). Elements: M, X, O, N.
counts: atoms per formula; comp: atomic fractions; energy: formation energy
in eV per formula; R: reaction coefficients counted in atoms, per reacting atom.
Material energies are rough inputs, not computed or measured results.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import linprog
from scipy.spatial import ConvexHull

rng = np.random.default_rng(12)
names = ["MN", "XO2", "MO2", "X", "N2"]
counts = np.array([[1, 0, 0, 1], [0, 1, 2, 0], [1, 0, 2, 0],
                   [0, 1, 0, 0], [0, 0, 0, 2]], float)
atoms = counts.sum(axis=1)
comp = counts / atoms[:, None]
R = np.array([-2, -3, 3, 1, 1]) / 5
systems = {"Ti-Si": np.array([-3.5, -9.4, -9.8, 0.0, 0.0]),
           "Hf-Ge": np.array([-3.9, -5.8, -12.0, 0.0, 0.0])}
rounding = {"Ti-Si": 0.05 + 0.05 + 0.05, "Hf-Ge": 0.05 + 0.05 + 0.5}


def reaction_energy(energy):
    return energy[2] + energy[3] + energy[4] / 2 - energy[0] - energy[1]


def lower_cells(points, energy_per_atom):
    """Lower facets of the hull in composition-energy space."""
    hull = ConvexHull(np.column_stack([points[:, :3], energy_per_atom]))
    return {tuple(sorted(map(int, s))) for s, eq in
            zip(hull.simplices, hull.equations) if eq[3] < -1e-10}


def equilibrium(points, energies, target):
    answer = linprog(energies, A_eq=points.T, b_eq=target,
                     bounds=(0, None), method="highs")
    assert answer.success
    return answer


def slide(weights, delta):
    """Move along the reaction until the first phase is exhausted."""
    direction = R if delta < 0 else -R
    falling = direction < 0
    extent = np.min(weights[falling] / -direction[falling])
    return weights + extent * direction, extent


# The reaction is found from atom conservation, not assumed.
null = sp.Matrix(counts.astype(int).T).nullspace()
assert len(null) == 1
formula_reaction = np.array([float(v / null[0][4] / 2) for v in null[0]])
atom_reaction = formula_reaction * atoms
atom_reaction /= atom_reaction[atom_reaction > 0].sum()
assert np.allclose(atom_reaction, R)
solid = ConvexHull(comp[:, :3])
assert len(solid.vertices) == 5 and len(solid.simplices) == 6
volumes = np.array([abs(np.linalg.det(np.delete(comp, i, axis=0)))
                    for i in range(5)])
assert volumes.min() > 1e-8
bipyramid_share = solid.volume * 6
assert np.isclose(volumes[:2].sum(), bipyramid_share)
assert np.isclose(volumes[2:].sum(), bipyramid_share)
assert np.allclose(volumes / bipyramid_share, abs(R))
crossing = (2 * comp[0] + 3 * comp[1]) / 5
equator_weights = np.linalg.lstsq(comp[2:].T, crossing, rcond=None)[0]
assert np.allclose(equator_weights @ comp[2:], crossing)
assert np.all(equator_weights > 0)

# General compositions test both the bipyramid and the interior-point case.
tested = {1: 0, 2: 0}
for _ in range(500):
    points = rng.dirichlet(np.ones(4), 5)
    relation = np.linalg.svd(points.T)[2][-1]
    if np.sum(relation < 0) > 2:
        relation = -relation
    minority = int(np.sum(relation < 0))
    trial_energy = rng.normal(size=5)
    drive = relation @ trial_energy
    if np.min(abs(relation)) < 0.02 or abs(drive) < 0.01:
        continue
    expected = 5 - minority if drive > 0 else minority
    assert len(lower_cells(points, trial_energy)) == expected
    tested[minority] += 1
assert min(tested.values()) > 20

print("Formula reaction MN,XO2,MO2,X,N2:", np.round(formula_reaction, 3))
for name, point in zip(names, comp):
    print(f"{name} atomic fractions M,X,O,N:", np.round(point, 4))
print("Crossing atomic fractions M,X,O,N:", np.round(crossing, 3))
print(f"Bipyramid share of full composition volume: {bipyramid_share:.4f}")
print("Volume share omitting each phase:", np.round(volumes / bipyramid_share, 3))
print("Random bipyramids / interior-point sets tested:", tested[2], "/", tested[1])

deltas = {}
start = np.full(5, 0.2)
for system, energy in systems.items():
    delta = reaction_energy(energy)
    deltas[system] = delta
    per_atom = energy / atoms
    cells = lower_cells(comp, per_atom)
    expected = 3 if delta > 0 else 2
    assert len(cells) == expected
    assert abs(delta) > rounding[system]
    element_margin = np.inf
    for cell in cells:
        potentials = np.linalg.solve(counts[list(cell)], energy[list(cell)])
        assert np.all(energy - counts @ potentials > -1e-9)
        element_margin = min(element_margin, -potentials[0], -potentials[2])
    assert element_margin > 0

    for _ in range(50):
        weights = rng.dirichlet(np.ones(5))
        final, _ = slide(weights, delta)
        direct = equilibrium(comp, per_atom, weights @ comp)
        assert np.isclose(direct.fun, final @ per_atom, atol=1e-8)
        assert np.allclose(direct.x, final, atol=1e-7)

    direct_contact = equilibrium(comp, per_atom, crossing).x
    contact_stable = bool(np.all(direct_contact[:2] > 1e-8))
    assert contact_stable == (delta > 0)
    final, extent = slide(start, delta)
    solved = equilibrium(comp, per_atom, start @ comp)
    release = start @ per_atom - solved.fun
    assert np.allclose(solved.x, final, atol=1e-8)
    assert np.isclose(release, extent * abs(delta) / 5)
    print(f"{system} rough energies MN,XO2,MO2 (eV/formula):", energy[:3])
    print(f"{system} Delta: {delta:.2f} eV; rounding bound: {rounding[system]:.2f} eV")
    print(f"{system} number of tetrahedra: {len(cells)}")
    for cell in sorted(cells):
        print("  tetrahedron:", ", ".join(names[i] for i in cell))
    print(f"{system} least margin against elemental M or O: {element_margin:.2f} eV/atom")
    print(f"{system} final atom shares:", np.round(solved.x, 4))
    print(f"{system} exhausted phase: {names[int(np.argmin(solved.x))]}")
    print(f"{system} extent: {extent:.4f}; release: {release:.4f} eV/atom")

# One energy alone can switch the count.
ti = systems["Ti-Si"]
critical = ti[2] - ti[0]
for shift, number in [(-0.01, 3), (0.01, 2)]:
    changed = ti.copy()
    changed[1] = critical + shift
    assert len(lower_cells(comp, changed / atoms)) == number
changed = ti.copy()
changed[1] = critical
plane = np.linalg.lstsq(counts, changed, rcond=None)[0]
assert np.allclose(counts @ plane, changed)
print(f"Critical XO2 energy with Ti values: {critical:.2f} eV/formula")

# Additional compounds may break the TiN-SiO2 tie-line.
extra_counts = np.array([[0, 3, 0, 4], [1, 2, 0, 0], [2, 0, 3, 0],
                         [1, 0, 0, 0], [0, 0, 2, 0]], float)
extra_energy = np.array([-8.0, -1.4, -16.0, 0.0, 0.0])
all_counts = np.vstack([counts, extra_counts])
all_energy = np.concatenate([ti, extra_energy])
target = counts[0] + counts[1]
pair_energy = ti[0] + ti[1]
full = equilibrium(all_counts, all_energy, target)
assert np.isclose(full.fun, pair_energy)
margins = []
for omitted in (0, 1):
    keep = np.arange(len(all_energy)) != omitted
    alternative = equilibrium(all_counts[keep], all_energy[keep], target)
    margins.append(alternative.fun - pair_energy)
assert min(margins) > 0
oxynitride_limit = 2 * pair_energy - extra_energy[2]
oxynitride = np.array([0, 2, 1, 2], float)
for shift, survives in [(-0.02, False), (0.02, True)]:
    trial = equilibrium(np.vstack([all_counts, oxynitride]),
                        np.append(all_energy, oxynitride_limit + shift), target)
    assert (trial.fun > pair_energy - 1e-7) == survives
print("Rough Si3N4,TiSi2,Ti2O3 energies (eV/formula):", extra_energy[:3])
print(f"Cost of replacing all TiN / all SiO2: {margins[0]:.2f} / {margins[1]:.2f} eV")
print(f"Si2N2O energy that breaks TiN-SiO2: {oxynitride_limit:.2f} eV/formula")
print(f"Si2N2O energy if equal to SiO2+Si3N4 mean: {(ti[1]+extra_energy[0])/2:.2f} eV")

# Free-energy estimates: ideal N2 and one Einstein atom lost from the solids.
temperature, rot_temp, vib_temp, solid_temp = 1000.0, 2.9, 3400.0, 500.0
kT_J = const.k * temperature
kT = kT_J / const.e
mass = 28.0 * const.atomic_mass
wavelength = const.h / np.sqrt(2 * np.pi * mass * kT_J)
box_length = 2000 * wavelength
n = np.arange(1, 20001)
box_sum = np.exp(-const.h**2 * n**2 / (8 * mass * box_length**2 * kT_J)).sum()
assert np.isclose(box_sum, box_length / wavelength, rtol=1e-3)
J = np.arange(200)
rot_sum = 0.5 * np.sum((2 * J + 1) * np.exp(-J * (J + 1) * rot_temp / temperature))
rot_formula = temperature / (2 * rot_temp)
assert np.isclose(rot_sum, rot_formula, rtol=0.003)


def nitrogen_half(pressure_torr):
    pressure = pressure_torr * const.torr
    translation = kT_J / (pressure * wavelength**3)
    vibration = 1 / (1 - np.exp(-vib_temp / temperature))
    return -0.5 * kT * np.log(translation * rot_formula * vibration)


solid_loss = -3 * kT * np.log(1 - np.exp(-solid_temp / temperature))
print(f"Temperature: {temperature:.0f} K; solid vibration loss: +{solid_loss:.2f} eV")
print(f"N2 rotation / vibration, solid Einstein inputs: "
      f"{rot_temp:.1f} / {vib_temp:.0f}, {solid_temp:.0f} K")
for pressure in (760.0, 1e-6):
    gas = nitrogen_half(pressure)
    shifted = {s: d + gas + solid_loss for s, d in deltas.items()}
    assert shifted["Ti-Si"] > 0 > shifted["Hf-Ge"]
    print(f"At {pressure:g} Torr, half-N2 term: {gas:.2f} eV")
    print(f"  free energy Ti-Si / Hf-Ge: {shifted['Ti-Si']:.2f} / "
          f"{shifted['Hf-Ge']:.2f} eV")
print(f"Binary site-mixing bound: {kT*np.log(2):.3f} eV/site")
lattice_nm, thickness_nm, interface_J_m2 = 0.42, 5.0, 1.0
interface_eV_nm2 = interface_J_m2 * 1e-18 / const.e
interface_shift = interface_eV_nm2 * lattice_nm**3 / 4 / thickness_nm
assert interface_shift < min(margins)
print(f"TiN film: {thickness_nm:.0f} nm, lattice {lattice_nm:.2f} nm, "
      f"interface {interface_J_m2:.0f} J/m2")
print(f"Interface energy per TiN formula: {interface_shift:.3f} eV")
print("verified")
```

Running it gives:

```
Formula reaction MN,XO2,MO2,X,N2: [-1.  -1.   1.   1.   0.5]
MN atomic fractions M,X,O,N: [0.5 0.  0.  0.5]
XO2 atomic fractions M,X,O,N: [0.     0.3333 0.6667 0.    ]
MO2 atomic fractions M,X,O,N: [0.3333 0.     0.6667 0.    ]
X atomic fractions M,X,O,N: [0. 1. 0. 0.]
N2 atomic fractions M,X,O,N: [0. 0. 0. 1.]
Crossing atomic fractions M,X,O,N: [0.2 0.2 0.4 0.2]
Bipyramid share of full composition volume: 0.5556
Volume share omitting each phase: [0.4 0.6 0.6 0.2 0.2]
Random bipyramids / interior-point sets tested: 394 / 26
Ti-Si rough energies MN,XO2,MO2 (eV/formula): [-3.5 -9.4 -9.8]
Ti-Si Delta: 3.10 eV; rounding bound: 0.15 eV
Ti-Si number of tetrahedra: 3
  tetrahedron: MN, XO2, MO2, X
  tetrahedron: MN, XO2, MO2, N2
  tetrahedron: MN, XO2, X, N2
Ti-Si least margin against elemental M or O: 0.40 eV/atom
Ti-Si final atom shares: [0.3333 0.4    0.     0.1333 0.1333]
Ti-Si exhausted phase: MO2
Ti-Si extent: 0.3333; release: 0.2067 eV/atom
Hf-Ge rough energies MN,XO2,MO2 (eV/formula): [ -3.9  -5.8 -12. ]
Hf-Ge Delta: -2.30 eV; rounding bound: 0.60 eV
Hf-Ge number of tetrahedra: 2
  tetrahedron: MN, MO2, X, N2
  tetrahedron: XO2, MO2, X, N2
Hf-Ge least margin against elemental M or O: 2.90 eV/atom
Hf-Ge final atom shares: [0.0667 0.     0.4    0.2667 0.2667]
Hf-Ge exhausted phase: XO2
Hf-Ge extent: 0.3333; release: 0.1533 eV/atom
Critical XO2 energy with Ti values: -6.30 eV/formula
Rough Si3N4,TiSi2,Ti2O3 energies (eV/formula): [ -8.   -1.4 -16. ]
Cost of replacing all TiN / all SiO2: 0.55 / 1.10 eV
Si2N2O energy that breaks TiN-SiO2: -9.80 eV/formula
Si2N2O energy if equal to SiO2+Si3N4 mean: -8.70 eV
Temperature: 1000 K; solid vibration loss: +0.24 eV
N2 rotation / vibration, solid Einstein inputs: 2.9 / 3400, 500 K
At 760 Torr, half-N2 term: -1.02 eV
  free energy Ti-Si / Hf-Ge: 2.32 / -3.08 eV
At 1e-06 Torr, half-N2 term: -1.91 eV
  free energy Ti-Si / Hf-Ge: 1.44 / -3.96 eV
Binary site-mixing bound: 0.060 eV/site
TiN film: 5 nm, lattice 0.42 nm, interface 1 J/m2
Interface energy per TiN formula: 0.023 eV
verified
```
